# The Longitudinal Petermann Factor of a Symmetric Fabry-Perot Laser: a numerical check

```python
# Longitudinal Petermann factor of a symmetric Fabry-Perot laser:
#   K = ((1-R)/(sqrt(R) ln R))^2,   R = facet power reflectivity.
# K multiplies the spontaneous emission rate into the lasing mode, relative to
# orthogonal modes with the same gain, photon number and loss v*ln(1/R)/L.
# Discrete cavity: a ring of 2n sites, n for the forward wave and n for the
# backward wave; each time step moves the field by one site, and the two
# links between the halves are the facets with amplitude factor sqrt(R).
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eig
from scipy.optimize import brentq


def petermann(R):
    return ((1 - R) / (np.sqrt(R) * np.log(R)))**2


def cavity(R, n, log_gain=None):
    """One-step field map; log_gain = net intensity exponent of each cell."""
    U = np.diag(np.ones(2 * n - 1), -1)
    U[0, 2 * n - 1] = np.sqrt(R)
    U[n, n - 1] = np.sqrt(R)
    if log_gain is not None:
        both = np.concatenate([log_gain, log_gain[::-1]])
        U = np.exp(both / 2)[:, None] * U
    return U


def excess(left, right):
    return (np.vdot(left, left).real * np.vdot(right, right).real
            / abs(np.vdot(left, right))**2)


def main_mode(U):
    values, lefts, rights = eig(U, left=True, right=True)
    i = np.argmax(values.real)
    return values[i].real, lefts[:, i], rights[:, i]


# --- K from numerical left and right eigenvectors ---
n = 150
print("R, K from formula, K from eigenvectors (dimensionless)")
for R in (0.9, 0.5, 0.3, 0.1, 0.01):
    _, left, right = main_mode(cavity(R, n))
    K_num = excess(left, right)
    assert abs(K_num / petermann(R) - 1) < 2e-4
    print(f"  {R:5.2f}  {petermann(R):.5f}  {K_num:.5f}")

R = 0.3
K = petermann(R)
a = np.log(1 / R)
values, lefts, rights = eig(cavity(R, n), left=True, right=True)


def mode_index(m):
    target = R**(1 / (2 * n)) * np.exp(1j * np.pi * m / n)
    return np.argmin(abs(values - target))


u0 = rights[:, mode_index(0)]
for d in (1, 2, 4):
    ud = rights[:, mode_index(d)]
    overlap = abs(np.vdot(u0, ud)) / np.linalg.norm(u0) / np.linalg.norm(ud)
    expected = 0 if d % 2 else a / np.hypot(a, np.pi * d)
    assert abs(overlap - expected) < 1e-3
    print(f"mode overlap, R=0.3, mode difference {d}: {overlap:.4f}")

# --- power balance: facet output / stored photons = v*ln(1/R)/L ---
output = (1 - R) * (abs(u0[n - 1])**2 + abs(u0[-1])**2)
loss_scaled = n * output / np.vdot(u0, u0).real
assert abs(loss_scaled / a - 1) < 0.01

# --- below threshold: noise spectrum from the resolvent, no mode expansion ---
nr, distance = 60, 1e-5
amplifier = cavity(R, nr) * (1 - distance) * R**(-1 / (2 * nr))


def spectrum(theta):
    A = np.exp(1j * theta) * np.eye(2 * nr) - amplifier
    return np.sum(abs(np.linalg.inv(A))**2)


peak = spectrum(0)
half = brentq(lambda t: spectrum(t) - peak / 2, 0.1 * distance,
              5 * distance, xtol=1e-13)
assert abs(spectrum(3 * half) / peak - 0.1) < 1e-3   # Lorentzian line
width = 2 * half
photons = peak * width / 4                         # area / (2 pi)
assert abs(width / (2 * distance) - 1) < 1e-3
assert abs(width * photons / K - 1) < 1e-3
print(f"below threshold, width*photons/noise: {width * photons:.5f}")

# --- above threshold: stochastic laser with clamped gain ---
# The facet field is averaged over one round trip, as a narrow filter does.
R_mc, nm, steps, runs, N0 = 0.05, 8, 1000, 4000, 1e6
_, left, right = main_mode(cavity(R_mc, nm))
K_mc = excess(left, right)
rng = np.random.default_rng(7)
print(f"stochastic laser: R = {R_mc}, K on its grid = {K_mc:.3f}")
for alpha in (0.0, 2.0):
    start = abs(right) / np.linalg.norm(right) * np.sqrt(N0)
    x = np.repeat(start[:, None], runs, axis=1).astype(complex)
    filtered = np.zeros(runs, complex)
    for step in range(steps):
        number = np.sum(x.real**2 + x.imag**2, axis=0)
        gain = R_mc**(-1 / (2 * nm)) * np.exp(
            -0.1 * (1 + 1j * alpha) * (number / N0 - 1))
        x = np.roll(x, 1, axis=0)
        x[0] *= np.sqrt(R_mc)
        x[nm] *= np.sqrt(R_mc)
        noise = rng.standard_normal((2 * nm, runs, 2)).view(complex)[..., 0]
        x = x * gain + noise * np.sqrt(0.5)
        if step >= steps - 2 * nm:
            filtered += x[nm - 1]
    variance = np.var(np.angle(filtered))
    ratio = variance * 2 * N0 / steps
    assert abs(ratio / (K_mc * (1 + alpha**2)) - 1) < 0.10
    print(f"  alpha_H={alpha:.0f}: phase noise / orthogonal value"
          f" {ratio:.3f}, predicted {K_mc * (1 + alpha**2):.3f}")

# --- worked example: rough typical values of a 1550 nm InGaAsP laser ---
length, wavelength, group_index = 300e-6, 1550e-9, 3.7
alpha_i, n_sp, alpha_H, power, T = 1500.0, 2.0, 4.0, 10e-3, 300.0

# --- full wave equation: slab between vacuum half spaces ---
index = (1 + np.sqrt(R)) / (1 - np.sqrt(R))
order = round(index * length / wavelength)
q = 2 * np.pi * order / length - 0.5j * a / length
for _ in range(60):
    k0 = q.real / index
    q = (2 * np.pi * order - 1j * np.log((q + k0) / (q - k0))) / length
k0 = q.real / index
assert abs(q * np.tan(q * length / 2) / (-1j * k0) - 1) < 1e-6
z = np.linspace(-length / 2, length / 2, 200001)
E = np.cos(q * z)
K_wave = (simpson(abs(E)**2, x=z) / abs(simpson(E**2, x=z)))**2
assert abs(-2 * q.imag * length / a - 1) < 1e-3
assert abs(K_wave / K - 1) < 1e-4
print(f"slab: index {index:.4f}, half-waves {2 * order}")
print(f"slab: K from full wave equation {K_wave:.6f}, formula {K:.6f}")
print(f"slab: relative standing-wave correction {K_wave / K - 1:.1e}")

# --- strong longitudinal saturation, gain ~ 1/intensity, profile frozen ---


def saturated_case(internal, saturated):
    dz = length / n
    net = np.full(n, a / n)
    material = net + internal * dz
    if saturated:
        for _ in range(200):
            G = np.cumsum(net) - net / 2 - a / 2
            shape = 1 / np.cosh(G)
            material = (a + internal * length) * shape / shape.sum()
            net = material - internal * dz
    value, w, u = main_mode(cavity(R, n, net))
    assert abs(value - 1) < 1e-8                   # at threshold
    source = np.concatenate([material, material[::-1]])
    rate = np.sum(source * abs(w)**2) / abs(np.vdot(w, u))**2
    return excess(w, u), rate * abs(u[n - 1])**2   # width at fixed power


K_uni, width_uni = saturated_case(alpha_i, False)
K_sat, width_sat = saturated_case(alpha_i, True)
lossless = saturated_case(0, True)[1] / saturated_case(0, False)[1]
assert abs(K_uni / K - 1) < 2e-4
assert abs(lossless - 1) < 5e-3
print(f"facet/centre intensity, uniform gain: {np.cosh(a / 2):.4f}")
print(f"K with strongly saturated frozen gain: {K_sat:.4f}")
print(f"width ratio saturated/uniform: {width_sat / width_uni:.4f}")
print(f"same ratio without internal loss: {lossless:.4f}")

# --- numbers of the example ---
v = const.c / group_index
photon = const.h * const.c / wavelength
gamma = v * a / length
G = gamma + v * alpha_i
N = power / (photon * gamma)
base = n_sp * G / (4 * np.pi * N)
full = base * (1 + alpha_H**2)
spacing = v / (2 * length)
kT = const.k * T
small_loss_ratio = K_uni * (a / (1 - R))**2
assert abs(small_loss_ratio * R - 1) < 1e-3
assert abs(petermann(0.98) - 1 - np.log(0.98)**2 / 12) < 1e-7
print(f"input: R {R}, length {length * 1e6:.0f} um,"
      f" wavelength {wavelength * 1e9:.0f} nm")
print(f"input: group index {group_index}, internal loss"
      f" {alpha_i / 100:.0f} /cm, n_sp {n_sp:.0f}")
print(f"input: alpha_H {alpha_H:.0f}, total power {power * 1e3:.0f} mW,"
      f" temperature {T:.0f} K")
print(f"ln(1/R): {a:.5f}")
print(f"sqrt(K): {np.sqrt(K):.5f}")
print(f"K: {K:.5f}; linewidth excess {100 * (K - 1):.2f} percent")
print(f"good-mirror estimate 1+(ln R)^2/12: {1 + a**2 / 12:.5f}")
print(f"ratio to lossless small-loss baseline: {small_loss_ratio:.4f}")
print(f"mirror loss: {a / length / 100:.2f} /cm")
print(f"threshold modal gain: {G / v / 100:.2f} /cm")
print(f"group velocity: {v:.4e} m/s")
print(f"mirror loss rate gamma: {gamma:.4e} 1/s")
print(f"gain rate G: {G:.4e} 1/s")
print(f"photon energy: {photon / const.e:.4f} eV")
print(f"stored photons N: {N:.4e}")
print(f"linewidth, K=1 and alpha_H=0: {base / 1e6:.4f} MHz")
print(f"linewidth, K=1 with alpha_H: {full / 1e6:.3f} MHz")
print(f"linewidth, with K and alpha_H: {K * full / 1e6:.3f} MHz")
print(f"added by K: {(K - 1) * full / 1e6:.3f} MHz")
print(f"alpha_H factor 1+alpha_H^2: {1 + alpha_H**2:.0f}")
print(f"mode spacing: {spacing / 1e9:.1f} GHz")
print(f"linewidth/mode spacing: {K * full / spacing:.1e}")
print(f"thermal photons per mode: {1 / np.expm1(photon / kT):.1e}")
print(f"Fermi-level splitting minus photon energy for n_sp:"
      f" {-kT * np.log(1 - 1 / n_sp) / const.e * 1e3:.1f} meV")
print(f"K at R=0.27: {petermann(0.27):.4f}; at R=0.33:"
      f" {petermann(0.33):.4f}")
print("all good")
```

Running it gives:

```
R, K from formula, K from eigenvectors (dimensionless)
   0.90  1.00093  1.00093
   0.50  1.04068  1.04068
   0.30  1.12679  1.12678
   0.10  1.52775  1.52772
   0.01  4.62146  4.62110
mode overlap, R=0.3, mode difference 1: 0.0000
mode overlap, R=0.3, mode difference 2: 0.1882
mode overlap, R=0.3, mode difference 4: 0.0954
below threshold, width*photons/noise: 1.12675
stochastic laser: R = 0.05, K on its grid = 1.988
  alpha_H=0: phase noise / orthogonal value 2.057, predicted 1.988
  alpha_H=2: phase noise / orthogonal value 9.996, predicted 9.940
slab: index 3.4221, half-waves 1324
slab: K from full wave equation 1.126786, formula 1.126786
slab: relative standing-wave correction -8.5e-08
facet/centre intensity, uniform gain: 1.1867
K with strongly saturated frozen gain: 1.1353
width ratio saturated/uniform: 1.0010
same ratio without internal loss: 1.0000
input: R 0.3, length 300 um, wavelength 1550 nm
input: group index 3.7, internal loss 15 /cm, n_sp 2
input: alpha_H 4, total power 10 mW, temperature 300 K
ln(1/R): 1.20397
sqrt(K): 1.06150
K: 1.12679; linewidth excess 12.68 percent
good-mirror estimate 1+(ln R)^2/12: 1.12080
ratio to lossless small-loss baseline: 3.3333
mirror loss: 40.13 /cm
threshold modal gain: 55.13 /cm
group velocity: 8.1025e+07 m/s
mirror loss rate gamma: 3.2517e+11 1/s
gain rate G: 4.4671e+11 1/s
photon energy: 0.7999 eV
stored photons N: 2.3996e+05
linewidth, K=1 and alpha_H=0: 0.2963 MHz
linewidth, K=1 with alpha_H: 5.037 MHz
linewidth, with K and alpha_H: 5.675 MHz
added by K: 0.639 MHz
alpha_H factor 1+alpha_H^2: 17
mode spacing: 135.0 GHz
linewidth/mode spacing: 4.2e-05
thermal photons per mode: 3.7e-14
Fermi-level splitting minus photon energy for n_sp: 17.9 meV
K at R=0.27: 1.1513; at R=0.33: 1.1067
all good
```
